**C3 for a one-oscillator atom and a Drude metal**

The program tests the closed form of $C_3$ in the nonretarded energy $U=-C_3/z^3$. The atom has static polarizability $\alpha_0$ and frequency $a=\omega_0$; the metal has plasma frequency $\omega_p$, damping $\gamma$ and surface-plasmon frequency $s=\omega_p/\sqrt2$. For six dampings, from lossless to overdamped, it asserts agreement with quadrature of the defining integral and with a sum over explicit plasmon-bath modes. It also asserts the returned dipole fields, the partial-fraction identity, the lossless, perfect-conductor and resonant limits, and the weak-loss slope. A separate assertion compares the lossless coefficient with the zero-point energies of coupled normal modes at finite height. For $\alpha_0=10\,a_0^3$, $\omega_0=0.5$, $\omega_p=0.4$ and $\gamma=0.05$ (frequencies in $E_h/\hbar$), the output gives $C_3=0.2131\,E_ha_0^3$, which is 5.6% below the lossless value. Over the scan, $C_3$ falls from 0.2258 to 0.1106 $E_ha_0^3$ as $\gamma$ rises from 0 to 1 $E_h/\hbar$.

## Verification by program

```python
# Nonretarded atom-metal coefficient C3 in U = -C3/z^3 (atomic units).
# Result under test, for a one-oscillator atom and a Drude metal:
#   C3 = alpha0 a^2 s^2/(4 pi D) * { pi(s^2-a^2)/(2a) + g ln(a/s)
#                                  + (a^2-s^2+g^2/2) J },
#   D = (s^2-a^2)^2 + a^2 g^2,  J = integral_0^inf dx/(x^2+g x+s^2).
# alpha0: static polarizability, a: atomic frequency, g: Drude damping,
# s = plasma frequency/sqrt(2): surface-plasmon frequency.
# Independent roads: quadrature of the defining integral with epsilon,
# and zero-point energies of explicit coupled oscillators.
import numpy as np
import sympy as sp
from scipy.integrate import quad
from scipy import constants as const


def j_integral(s, g):
    h = g / 2
    if abs(h - s) < 1e-12 * s:
        return 1 / s
    if h < s:
        return np.arccos(h / s) / np.sqrt(s*s - h*h)
    return np.arccosh(h / s) / np.sqrt(h*h - s*s)


def closed_parts(alpha0, a, wp, g):
    s = wp / np.sqrt(2)
    D = (s*s - a*a)**2 + (a*g)**2
    terms = (np.pi*(s*s - a*a)/(2*a), g*np.log(a/s),
             (a*a - s*s + g*g/2)*j_integral(s, g))
    return D, alpha0*a*a*s*s/(4*np.pi*D), terms


def c3_closed(alpha0, a, wp, g):
    _, prefactor, terms = closed_parts(alpha0, a, wp, g)
    return prefactor * sum(terms)


def c3_quadrature(alpha0, a, wp, g):
    def integrand(x):
        eps = 1 + wp**2/(x*(x + g))
        return alpha0*a*a/(a*a + x*x)*(eps - 1)/(eps + 1)
    low = quad(integrand, 0, a, epsabs=1e-13, epsrel=1e-12, limit=300)[0]
    high = quad(integrand, a, np.inf, epsabs=1e-13, epsrel=1e-12,
                limit=300)[0]
    return (low + high)/(4*np.pi)


def c3_bath(alpha0, a, wp, g, n=200, scale=0.4):
    # Plasmon coupled to n bath oscillators; second-order zero-point shift.
    s = wp/np.sqrt(2)
    theta = (np.arange(n) + 0.5)*np.pi/(2*n)
    w = scale*np.tan(theta)
    dw = scale/np.cos(theta)**2*np.pi/(2*n)
    c = w*np.sqrt(2*g*dw/np.pi)
    K = np.diag(np.concatenate(([s*s + np.sum(c*c/w**2)], w*w)))
    K[0, 1:] = c
    K[1:, 0] = c
    squares, vectors = np.linalg.eigh(K)
    assert squares[0] > 0
    modes = np.sqrt(squares)
    return alpha0*a*s*s/8*np.sum(vectors[0]**2/(modes*(a + modes)))


def c3_normal_modes(alpha0, a, wp, z):
    # Full lossless zero-point energy at finite height, three directions.
    s = wp/np.sqrt(2)
    shift = 0.0
    for field in (1/(8*z**3), 1/(8*z**3), 1/(4*z**3)):
        k = a*s*np.sqrt(alpha0*field)
        modes = np.sqrt(np.linalg.eigvalsh([[a*a, k], [k, s*s]]))
        shift += 0.5*(np.sum(modes) - a - s)
    return -shift*z**3


def loss_slope(alpha0, a, wp):
    s = wp/np.sqrt(2)
    d = a*a - s*s
    if abs(d) < 1e-10*s*s:
        K = 1/(4*s**4)
    else:
        K = 0.5*(1/(s*s*d) - np.log(a*a/(s*s))/d**2)
    return -alpha0*a*a*s*s*K/(4*np.pi)


# Field returned by the induced surface charge, for r = 1 and z = 1.
def normal_return(p):
    R = np.sqrt(1 + p*p)
    sigma = (3/R**2 - 1)/R**3/(2*np.pi)
    return 2*np.pi*p*sigma/R**3


def parallel_return(p):
    R = np.sqrt(1 + p*p)
    sigma_amplitude = -3*p/R**5/(2*np.pi)
    return -np.pi*p*p*sigma_amplitude/R**3


field_normal = quad(normal_return, 0, np.inf)[0]
field_parallel = quad(parallel_return, 0, np.inf)[0]
assert abs(field_normal - 1/4) < 1e-8
assert abs(field_parallel - 1/8) < 1e-8

# Partial-fraction identity, checked symbolically.
x, A, S, G = sp.symbols("x A S G", positive=True)
DD = (S**2 - A**2)**2 + A**2*G**2
split = ((-G*x + S**2 - A**2)/(x**2 + A**2)
         + (G*x + G**2 + A**2 - S**2)/(x**2 + G*x + S**2))/DD
assert sp.cancel(split - 1/((x**2 + A**2)*(x**2 + G*x + S**2))) == 0

alpha0, a, wp, g = 10.0, 0.5, 0.4, 0.05
s = wp/np.sqrt(2)
dampings = [0.0, 0.01, 0.05, 0.2, 2*s, 1.0]
scan = []
for damping in dampings:
    formula = c3_closed(alpha0, a, wp, damping)
    direct = c3_quadrature(alpha0, a, wp, damping)
    bath = c3_bath(alpha0, a, wp, damping)
    assert abs(formula/direct - 1) < 1e-8
    # The finite bath resolves the damping only above its lowest frequency.
    assert abs(bath/direct - 1) < 2e-4
    scan.append((damping, formula, direct, bath))
assert all(p[2] > q[2] for p, q in zip(scan, scan[1:]))

# Lossless, perfect-conductor and resonant limits.
lossless = alpha0*a*s/(8*(a + s))
assert abs(lossless/c3_quadrature(alpha0, a, wp, 0) - 1) < 1e-8
modes_c3 = c3_normal_modes(alpha0, a, wp, 40.0)
assert abs(modes_c3/lossless - 1) < 1e-4
perfect = alpha0*a/8
assert abs(c3_quadrature(alpha0, a, 1000.0, g)/perfect - 1) < 2e-3
wp_res = a*np.sqrt(2)
resonant = alpha0*a*a*j_integral(a, g)/(8*np.pi)
assert abs(resonant/c3_quadrature(alpha0, a, wp_res, g) - 1) < 1e-8
assert abs(c3_quadrature(alpha0, a, wp_res, 0)/(alpha0*a/16) - 1) < 1e-8

# Weak-loss slope against a one-sided finite difference of quadratures.
for plasma in (wp, wp_res):
    h = 1e-3
    f0, f1, f2 = [c3_quadrature(alpha0, a, plasma, k*h) for k in range(3)]
    numerical_slope = (-3*f0 + 4*f1 - f2)/(2*h)
    assert abs(numerical_slope/loss_slope(alpha0, a, plasma) - 1) < 1e-3

D, prefactor, terms = closed_parts(alpha0, a, wp, g)
c3 = prefactor*sum(terms)
slope = loss_slope(alpha0, a, wp)
hartree_ev = const.physical_constants["Hartree energy in eV"][0]
bohr_A = const.physical_constants["Bohr radius"][0]*1e10
z = 20.0
energy = -c3/z**3

print(f"returned field, normal dipole, r=1: {field_normal:.6f} d/z^3")
print(f"returned field, parallel dipole, r=1: {field_parallel:.6f} d/z^3")
print(f"alpha0 = {alpha0:.1f} a0^3")
print(f"omega0 = {a:.3f} Eh/hbar")
print(f"omega_p = {wp:.3f} Eh/hbar")
print(f"gamma = {g:.3f} Eh/hbar")
print(f"omega_s = {s:.6f} Eh/hbar")
print(f"gamma/(2 omega_s) = {g/(2*s):.6f}")
print(f"sqrt(s^2-gamma^2/4) = {np.sqrt(s*s-g*g/4):.6f} Eh/hbar")
print(f"arccos(gamma/2s) = {np.arccos(g/(2*s)):.6f} rad")
print(f"J = {j_integral(s, g):.6f} a.u.")
print(f"D = {D:.8f} a.u.")
print(f"prefactor alpha0 a^2 s^2/(4 pi D) = {prefactor:.6f} a.u.")
print(f"bracket term 1 (pi) = {terms[0]:.6f} a.u.")
print(f"bracket term 2 (log) = {terms[1]:.6f} a.u.")
print(f"bracket term 3 (J) = {terms[2]:.6f} a.u.")
print(f"bracket sum = {sum(terms):.6f} a.u.")
print(f"C3 closed form = {c3:.6f} Eh a0^3")
print(f"C3 closed form = {c3*hartree_ev*bohr_A**3:.4f} eV A^3")
print(f"C3 lossless = {lossless:.6f} Eh a0^3")
print(f"C3 lossless, normal modes at z=40 a0 = {modes_c3:.6f} Eh a0^3")
print(f"C3 perfect conductor = {perfect:.6f} Eh a0^3")
print(f"C3 resonant a=s, same gamma = {resonant:.6f} Eh a0^3")
print(f"weak-loss slope dC3/dgamma = {slope:.6f} hbar a0^3")
print(f"C3 weak-loss estimate = {lossless+g*slope:.6f} Eh a0^3")
print(f"reduction by loss = {100*(1-c3/lossless):.3f} percent")
print(f"z = {z:.1f} a0")
print(f"U(z) = {energy:.6e} Eh")
print(f"U(z) = {energy*hartree_ev*1000:.4f} meV")
print(f"c/omega0 = {1/const.fine_structure/a:.2f} a0")
print(f"c/omega_s = {1/const.fine_structure/s:.2f} a0")
print("scan: gamma [Eh/hbar]; C3 formula, quadrature, bath [Eh a0^3]")
for damping, formula, direct, bath in scan:
    print(f"{damping:.6f}; {formula:.6f}, {direct:.6f}, {bath:.6f}")
print("verified")
```

Running it gives:

```
returned field, normal dipole, r=1: 0.250000 d/z^3
returned field, parallel dipole, r=1: 0.125000 d/z^3
alpha0 = 10.0 a0^3
omega0 = 0.500 Eh/hbar
omega_p = 0.400 Eh/hbar
gamma = 0.050 Eh/hbar
omega_s = 0.282843 Eh/hbar
gamma/(2 omega_s) = 0.088388
sqrt(s^2-gamma^2/4) = 0.281736 Eh/hbar
arccos(gamma/2s) = 1.482292 rad
J = 5.261288 a.u.
D = 0.02952500 a.u.
prefactor alpha0 a^2 s^2/(4 pi D) = 0.539051 a.u.
bracket term 1 (pi) = -0.534071 a.u.
bracket term 2 (log) = 0.028486 a.u.
bracket term 3 (J) = 0.900995 a.u.
bracket sum = 0.395411 a.u.
C3 closed form = 0.213147 Eh a0^3
C3 closed form = 0.8595 eV A^3
C3 lossless = 0.225814 Eh a0^3
C3 lossless, normal modes at z=40 a0 = 0.225816 Eh a0^3
C3 perfect conductor = 0.625000 Eh a0^3
C3 resonant a=s, same gamma = 0.302928 Eh a0^3
weak-loss slope dC3/dgamma = -0.271380 hbar a0^3
C3 weak-loss estimate = 0.212245 Eh a0^3
reduction by loss = 5.610 percent
z = 20.0 a0
U(z) = -2.664333e-05 Eh
U(z) = -0.7250 meV
c/omega0 = 274.07 a0
c/omega_s = 484.50 a0
scan: gamma [Eh/hbar]; C3 formula, quadrature, bath [Eh a0^3]
0.000000; 0.225814, 0.225814, 0.225814
0.010000; 0.223138, 0.223138, 0.223138
0.050000; 0.213147, 0.213147, 0.213147
0.200000; 0.183459, 0.183459, 0.183460
0.565685; 0.139562, 0.139562, 0.139564
1.000000; 0.110630, 0.110630, 0.110634
verified
```
